# Binding by an arbitrarily shallow cylindrical core in an infinite shell

## Definitions and conventions

An electron moves in a straight cylindrical core of radius $a$ surrounded by a shell without outer boundary. Its effective mass $m$ is the same in both materials. The potential energy is $-V_0$ for $r<a$ and $0$ for $r>a$, with $V_0>0$, so energies are measured from the band edge of the shell. There is no other potential, and one electron is considered at a time.

The wavefunction is $\psi(\mathbf r)e^{ik_zz}$, with $\mathbf r$ in the cross-section. Because the mass is uniform, the axial kinetic energy $\hbar^2k_z^2/2m$ is the same constant in core and shell and drops out of the transverse problem

$$-\frac{\hbar^2}{2m}\nabla^2\psi+V(r)\psi=-E_b\psi .$$

A bound transverse state is a normalizable solution with $E_b>0$. Define

$$v^2=\frac{2mV_0a^2}{\hbar^2},\qquad \kappa=\frac{\sqrt{2mE_b}}{\hbar},\qquad y=\kappa a,\qquad x^2=v^2-y^2 .$$

The length $1/\kappa$ is the decay length in the shell, and $v^2$ compares the well depth with the kinetic energy $\hbar^2/2ma^2$ of confinement to the core. The mean kinetic energy is positive, so $E_b<V_0$ and $0<y<v$.

The claim has two parts. A bound state exists for every $V_0>0$. As $v\to0$ its energy is

$$E_b=\frac{2\hbar^2}{ma^2}\,e^{1/2-2\gamma}\exp\!\left(-\frac{2\hbar^2}{mV_0a^2}\right)\left[1+O(v^2)\right],\tag{1}$$

where $\gamma=0.5772\ldots$ is Euler's constant. Both derivations use the small-argument form of the Bessel function $K_0$,

$$K_0(y)=L+\frac{y^2}{4}(L+1)+\dots,\qquad L=\ln\frac2y-\gamma .\tag{2}$$

## First derivation: matching at the core surface

**The condition.** For zero angular momentum, the solution regular on the axis is $J_0(xr/a)$ and the one decaying in the shell is $K_0(yr/a)$. With equal masses, $\psi$ and $d\psi/dr$ are both continuous at $r=a$. Dividing the second condition by the first, and using $J_0'=-J_1$ and $K_0'=-K_1$, gives

$$\frac{xJ_1(x)}{J_0(x)}=\frac{yK_1(y)}{K_0(y)} .\tag{3}$$

**Existence at any depth.** Let $j\approx2.405$ be the first zero of $J_0$. Let $x$ increase from $0$ to the smaller of $v$ and $j$, with $y=\sqrt{v^2-x^2}$. At $x=0$ the left side of (3) is zero and the right side is positive, so the left is the smaller. At the other end there are two cases.

- If $v<j$, then $x\to v$ and $y\to0$. The right side vanishes, since $yK_1\to1$ and $K_0\to\infty$, while the left side stays positive.
- If $v\ge j$, then $x\to j$ and the left side diverges, while the right side stays finite.

In both cases the left side ends as the larger. Both sides are continuous, so they are equal somewhere in between. No lower limit on $V_0$ was needed.

**Uniqueness for a shallow well.** The identities $(xJ_1)'=xJ_0$ and $(yK_1)'=-yK_0$ give

$$\frac{d}{dx}\frac{xJ_1}{J_0}=x\left(1+\frac{J_1^2}{J_0^2}\right)>0,\qquad
\frac{d}{dy}\frac{yK_1}{K_0}=y\left(\frac{K_1^2}{K_0^2}-1\right)>0 .$$

The second sign follows from $K_n(y)=\int_0^\infty e^{-y\cosh t}\cosh(nt)\,dt$, which shows that $K_1>K_0$. As $x$ rises, $y$ falls, so the left side of (3) rises and the right side falls. For $v<j$ they cross once.

For angular number $l\neq0$ the radial potential energy inside the core is $\hbar^2l^2/2mr^2-V_0$. It is positive for all $r<a$ when $v<1$, and it is positive in the shell too. The radial kinetic energy is not negative, so no such state can lie below zero. For $v<1$ there is therefore one bound transverse state, apart from spin.

**Why $y$ is exponentially small.** Let $v\to0$. Since $x$ and $y$ are both below $v$, both tend to zero. Inverting (3),

$$\frac{K_0(y)}{yK_1(y)}=\frac{J_0(x)}{xJ_1(x)} .\tag{4}$$

The right side is $2/x^2+O(1)\ge2/v^2-O(1)$. On the left, $yK_1=1+O(y^2L)$, and $y^2L$ is at most of order $v^2\ln(1/v)$. Hence $L\ge2/v^2-O(\ln(1/v))$: $y$ is no larger than $e^{-2/v^2}$ times a power of $1/v$. Quantities such as $y^2/v^4$ then vanish faster than any power of $v$.

**The core side of (4).** The power series are

$$J_0=1-\frac{x^2}{4}+\frac{x^4}{64}-\dots,\qquad xJ_1=\frac{x^2}{2}\left(1-\frac{x^2}{8}+\frac{x^4}{192}-\dots\right).$$

The reciprocal of the last bracket is $1+x^2/8+x^4(1/64-1/192)=1+x^2/8+x^4/96$. Multiplying by $J_0$, the coefficient of $x^2$ is $1/8-1/4=-1/8$, and that of $x^4$ is $1/96-1/32+1/64=-1/192$. Therefore

$$\frac{J_0(x)}{xJ_1(x)}=\frac2{x^2}-\frac14-\frac{x^2}{96}-\dots\tag{5}$$

**The shell side of (4).** Differentiating (2) with $dL/dy=-1/y$ gives

$$yK_1=-yK_0'=1-\frac{y^2}{2}\left(L+\frac12\right)+\dots,$$

and so

$$\frac{K_0}{yK_1}=L+y^2\left(\frac{L^2}{2}+\frac L2+\frac14\right)+\dots\tag{6}$$

**Solving for $y$.** In (5), $2/x^2=2/(v^2-y^2)=2/v^2+2y^2/v^4+\dots$. Equating (5) and (6),

$$L=\frac2{v^2}-\frac14-\frac{v^2}{96}+y^2\left(\frac2{v^4}-\frac{L^2}{2}-\frac L2\right)+\dots$$

Inside the bracket it suffices to use $L\approx2/v^2-1/4$. Then $L^2/2=2/v^4-1/(2v^2)+\dots$ and $L/2=1/v^2+\dots$. The terms in $1/v^4$ cancel, and the bracket becomes $1/(2v^2)-1/v^2=-1/(2v^2)$:

$$L=\frac2{v^2}-\frac14-\frac{v^2}{96}-\frac{y^2}{2v^2}+\dots\tag{7}$$

From the definition of $L$, $y^2=4e^{-2\gamma-2L}$. Inserting (7),

$$E_b=\frac{\hbar^2y^2}{2ma^2}=\frac{2\hbar^2}{ma^2}\,e^{1/2-2\gamma}e^{-4/v^2}\exp\!\left(\frac{v^2}{48}+\frac{y^2}{v^2}+\dots\right).\tag{8}$$

Since $4/v^2=2\hbar^2/(mV_0a^2)$, this is (1), with its first corrections. The term $-1/4$ in (5) is small beside $2/x^2$, yet it multiplies the energy by $e^{1/2}\approx1.65$, because it sits in an exponent. Keeping only $2/x^2$ would give the right exponential and a wrong prefactor.

## Second derivation: an integral equation over the core

**The equation.** The decaying solution of $(-\nabla^2+\kappa^2)G=\delta(\mathbf r)$ in the plane is $G=K_0(\kappa r)/2\pi$. It solves the equation away from the origin, and its outward flux $-2\pi r\,dG/dr=\kappa rK_1(\kappa r)$ tends to $1$ as $r\to0$, as the unit source requires. The transverse equation reads $(-\nabla^2+\kappa^2)\psi=(v^2/a^2)\psi$ in the core, with zero on the right outside. With $\boldsymbol\rho=\mathbf r/a$ and $s=|\boldsymbol\rho-\boldsymbol\rho'|$,

$$\psi(\boldsymbol\rho)=\frac{v^2}{2\pi}\int_{\rho'<1}K_0(ys)\,\psi(\boldsymbol\rho')\,d^2\rho' .\tag{9}$$

Conversely, a solution of (9) on the disk defines a decaying $\psi$ outside it, so (9) is equivalent to the bound-state problem.

**Existence again.** Let $\lambda(y)$ be the largest eigenvalue of the symmetric integral operator on the disk with kernel $K_0(ys)/2\pi$. The kernel is square integrable and varies continuously with $y$ in that norm, so $\lambda$ exists and is continuous. A bound state exists if $\lambda(y)=1/v^2$ for some $y>0$.

The constant trial function bounds $\lambda$ from below. Points of the disk are at most $s=2$ apart and $K_0$ decreases, so

$$\lambda(y)\ge\frac1\pi\iint\frac{K_0(ys)}{2\pi}\,d^2\rho\,d^2\rho'\ge\frac12K_0(2y)\longrightarrow\infty\quad(y\to0).$$

From above, $\lambda$ cannot exceed the largest integral of the positive kernel over one of its points. Extending that integral to the whole plane gives $\lambda\le\int_0^\infty K_0(ys)\,s\,ds=1/y^2$, which tends to zero at large $y$. Hence $\lambda$ takes every positive value, including $1/v^2$, however small $v$ is. The cause is the logarithmic growth of $K_0$: a weakly bound particle in two dimensions responds to a source in the core with an amplitude that grows without limit as its energy approaches zero.

**The energy.** For $y\to0$, equation (2) gives $K_0(ys)=L-\ln s+\varepsilon$, where $\varepsilon=O(y^2(1+L))$ uniformly on the disk. Let $M$ be the operator with kernel $(-\ln s+\varepsilon)/2\pi$. Its norm stays bounded as $y\to0$. With $N=\int\psi\,d^2\rho$ over the disk, (9) becomes

$$\psi=c+v^2M\psi,\qquad c=\frac{v^2LN}{2\pi} .\tag{10}$$

If $c$ were zero, $\psi=v^2M\psi$ would force $\psi=0$ for small $v$. So $c\ne0$, and iteration gives $\psi=c\,(1+v^2M1+O(v^4))$: the wavefunction is nearly constant in the core.

Integrating over the disk requires the mean of $\ln s$ over two independent points of it. The function $\phi(\boldsymbol\rho)=\int\ln s\,d^2\rho'$ obeys $\nabla^2\phi=2\pi$ and is regular and axially symmetric, so $\phi=\pi\rho^2/2+\text{const}$. At the centre, $\phi(0)=2\pi\int_0^1\rho\ln\rho\,d\rho=-\pi/2$. Thus $\phi=\tfrac\pi2(\rho^2-1)$, and

$$\langle\ln s\rangle=\frac1{\pi^2}\int_0^1\frac\pi2(\rho^2-1)\,2\pi\rho\,d\rho=\frac14-\frac12=-\frac14 .\tag{11}$$

Then

$$N=\pi c\left[1-\frac{v^2}{2}\langle\ln s\rangle+\dots\right]=\pi c\left[1+\frac{v^2}{8}+\dots\right].$$

Substituting $c$ from (10) and cancelling $N$,

$$1=\frac{v^2L}{2}\left(1+\frac{v^2}{8}+\dots\right)\quad\Rightarrow\quad L=\frac2{v^2}-\frac14+O(v^2).\tag{12}$$

The leading part, $L\approx2/v^2$, makes $y$ exponentially small and so justifies dropping $\varepsilon$. Equation (12) agrees with (7) to this order, and $y^2=4e^{-2\gamma-2L}$ gives (1) again. The $1/4$ now has a geometric meaning: it is minus the mean logarithm of the distance between two points of the core, in units of $a$.

**Other cross-sections.** Roundness entered through the area and through (11). For a core of area $A$ and fixed shape, define its geometric mean distance $g$ by $\ln g=\langle\ln|\mathbf r-\mathbf r'|\rangle$. The same steps give $\ln(2/\kappa)-\gamma=\pi\hbar^2/(mV_0A)+\ln g$ up to terms that vanish with $V_0$, and hence

$$E_b\simeq\frac{2\hbar^2}{mg^2}\,e^{-2\gamma}\exp\!\left(-\frac{2\pi\hbar^2}{mV_0A}\right).\tag{13}$$

For the disk, $A=\pi a^2$ and $g=ae^{-1/4}$, which returns (1). A rectangular core and a round one of equal area, depth and mass thus share the same exponential in the shallow limit, and shape enters through the prefactor. At equal area that prefactor is about 0.97, 0.62 and 0.21 of the disk value for aspect ratios 1, 4 and 16. The limit requires a decay length long compared with the longest side of the core. Nanosheet channels clad in oxide have offsets of electronvolts and lie far outside it.

## What each derivation assumes

Both assume a uniform mass, an infinite shell, no field and one electron. They differ in what else they use.

Matching, as used here, takes a circular core of constant depth, for which the solutions in each region are known Bessel functions. In return, (3) gives the states of zero angular momentum at any depth, the single bound state for $v<1$ is easy to establish, and the corrections in (8) follow by expansion. The integral equation needs only a confined attractive region and the Green function of the shell. It treats other shapes and shows the origin of the prefactor, but the result, cut off after the first terms of the iteration, is accurate only for small $v^2$.

Neither is ordinary perturbation theory in $V_0$. The function $e^{-C/V_0}$ with $C>0$ has all its derivatives equal to zero as $V_0\to0^+$, so no finite order in powers of $V_0$ yields the binding energy.

Two shared assumptions can be relaxed within the matching method.

**Unequal masses.** Let the core and shell masses be $m_c$ and $m_s$, with $k_z=0$. Continuity of $m^{-1}d\psi/dr$ multiplies the right side of (4) by $m_c/m_s$. With $x^2\approx2m_cV_0a^2/\hbar^2$,

$$L\simeq\frac{\hbar^2}{m_sV_0a^2}-\frac{m_c}{4m_s}.$$

The shell mass sets the exponential. A heavier shell binds more strongly, since the kinetic cost of the long tail is lower.

**A finite shell.** Put a hard wall at $r=R$. At zero energy the shell solution is $\ln(R/r)$ and $x=v$, so matching gives $vJ_1(v)/J_0(v)=1/\ln(R/a)$. Enlarging $R$ admits more trial functions and lowers the level. For $v<j$, a level below the shell edge therefore requires

$$R>R_c=a\exp\!\left[\frac{J_0(v)}{vJ_1(v)}\right].\tag{14}$$

By (5) and (7) the exponent tends to $L$, so $R_c\to2e^{-\gamma}/\kappa\approx1.12/\kappa$. Inside a hard wall of fixed radius, a sufficiently shallow core does not bind below the shell edge, so the theorem does not carry over to a shell closed by a high barrier. The boundary condition matters: with $d\psi/dr=0$ at $R$ instead, a constant trial function has energy $-V_0a^2/R^2$, and a level lies below the edge at any depth.

## A worked case: a thin GaAs core in dilute AlGaAs

Take $m=0.067$ electron masses, $V_0=40$ meV and $a=3.5$ nm, rough values for a thin GaAs wire in AlGaAs with a few percent of aluminium. Then $\hbar^2/2m=568.65$ meV nm² and $\hbar^2/2ma^2=46.42$ meV, so

$$v^2=\frac{40\times3.5^2}{568.65}=0.862,\qquad\frac4{v^2}=4.642 .$$

The prefactor in (1) is $4\times46.42\times e^{1/2-2\gamma}=96.5$ meV, and

$$E_b\approx96.5\,e^{-4.642}=0.930\ \text{meV}.$$

Solving (3) numerically gives $E_b=0.976$ meV $=9.76\times10^{-4}$ eV. The asymptotic law is 5% below this root. The logarithm of their ratio is 0.048, of which (8) accounts for $0.018+0.024=0.042$; the rest comes from higher terms. At $v^2=0.3$ the law is 0.6% below the root.

As a check that uses no Bessel functions, the radial Hamiltonian was discretized by finite volumes and diagonalized. In units of $\hbar^2/2ma^2$ it gives $E_b=0.021032$, against $0.021029$ from matching.

The decay length is $\sqrt{568.65/0.976}=24.1$ nm, about seven core radii. The chance of finding the electron in the core follows from $dE_b/dV_0$, because $V_0$ multiplies the core probability in the mean energy. By (1),

$$P_{\text{core}}=\frac{dE_b}{dV_0}\approx\frac{4E_b}{v^2V_0}=\frac{4.642\times0.976}{40}=0.113,$$

where the matched $E_b$ has been inserted; the value 0.930 meV from (1) itself gives 0.108. Integrating the matched wavefunction gives 0.117. The core holds the state but contains little of it.

**Sensitivity.** The exponential magnifies small errors in the parameters. With the other inputs fixed, the matching condition gives:

| Change | $E_b$ (meV) |
|---|---:|
| none | 0.98 |
| $a$ smaller by 0.28 nm | 0.49 |
| $a$ larger by 0.28 nm | 1.66 |
| $V_0$ lower by 10% | 0.58 |
| $V_0$ higher by 10% | 1.51 |
| shell mass 0.071 | 1.17 |

The radius step is roughly one atomic layer, and 0.071 is a rough mass for the dilute shell. Nonparabolicity matters less: raising the core mass by the fraction $(V_0-E_b)/E_g$, a rough two-band estimate with a gap $E_g=1500$ meV, gives 0.99 meV.

**Shell and temperature.** Equation (14) gives $R_c=27.5$ nm. Diagonalization with a hard wall gives 0.87 meV at $R=50$ nm and 0.975 meV at 100 nm. For the 100 nm wall, Boltzmann weights over the computed transverse levels put a fraction 0.98 of a dilute electron population in the bound level at 4.2 K, and 0.01 at 300 K, with all material parameters held fixed. These fractions depend on the wall radius: a wider shell has more levels close to its edge, so the bound fraction falls, and in an infinite shell it vanishes at any nonzero temperature. At room temperature $k_BT=25.9$ meV far exceeds $E_b$, and the many shell levels take nearly all the weight.

**Beside real devices.** A shell with more aluminium gives an offset of roughly a few hundred meV. At this core radius $v^2$ is then well above 1, and (1) does not apply. A transistor also applies a transverse field, which the model leaves out. A field of $4.0\times10^{-4}$ MV/cm already changes the potential energy by $E_b$ over one decay length. A gate field of 0.1 MV/cm changes it by 241 meV, about 250 times $E_b$, so the gate and the outer surface would determine the state, not the shallow core. Charge is also important. With relative permittivity 13, the hydrogen-like binding energy of a single donor is 5.4 meV. At zero temperature, electrons fill the axial subband up to the shell edge at a line density $n=2\kappa/\pi=2.6\times10^5$ cm⁻¹, where the Coulomb scale $e^2n/4\pi\epsilon_0\epsilon_r$ is 2.9 meV, three times $E_b$. The shell is also a random alloy. With about 5% aluminium and a band edge that rises by roughly 0.8 eV per unit aluminium fraction, composition fluctuations averaged over the transverse state and an axial length $1/\kappa$ shift the level by roughly 0.2 meV, a fifth of $E_b$; the uniform-shell model leaves this out. These field, charge and disorder figures are scale estimates. Together with the thermal weights above, they confine the one-electron result to a cold, nearly empty, field-free wire with few charged defects. The shell must also be wider than $R_c$, yet not so wide that its many levels outweigh the bound one at the working temperature.
